# From an Ohmic Bath on the Keldysh Contour to Langevin's Equation: a numerical check

```python
"""
Result under test: a particle x (mass m, potential V) coupled to an Ohmic
oscillator bath obeys, after the bath is integrated out on the Keldysh contour,
    m x'' + eta x' + V'(x) = xi,   <xi(t) xi(t')> = 2 eta kT delta(t-t'),
when motion is slow against the cutoff and hbar*frequency << kT.
Bath force X = sum c_j q_j; x = mean of the two branch paths, y = difference.
D_R = -(i/hbar) theta <[X,X]> gives friction, D_K = -(i/hbar) <{X,X}> noise:
    ln F = -(i/hbar) int y D_R x - (i/4 hbar) int y D_K y.
Spectral density J(w) = eta w L^2/(w^2+L^2), with L the Drude cutoff.
Example: shunted Josephson junction, x = flux, m = C, eta = 1/R, L = R/L_s.
Scaled units for the junction: plasma frequency = 1, C = 1, kT = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- Influence functional of one oscillator: Fock space against kernels ----
hb, mb, wb, cb, kTb = 0.7, 1.3, 1.1, 0.6, 0.9
levels, steps, t_end = 60, 600, 6.0
dt = t_end / steps
tm = (np.arange(steps) + 0.5) * dt
x_plus = 0.3 + 0.8 * np.sin(1.3 * tm)
x_minus = 0.5 * np.cos(0.7 * tm)
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
q_op = np.sqrt(hb / (2 * mb * wb)) * (lower + lower.T)
e_free = hb * wb * (np.arange(levels) + 0.5)


def evolve(path):
    u = np.eye(levels, dtype=complex)
    for x_now in path:
        e, v = np.linalg.eigh(np.diag(e_free) - cb * x_now * q_op)
        u = (v * np.exp(-1j * e * dt / hb)) @ (v.T @ u)
    return u


pop = np.exp(-(e_free - e_free[0]) / kTb)
pop /= pop.sum()
F_fock = np.trace((evolve(x_plus) * pop) @ evolve(x_minus).conj().T)
lag = tm[:, None] - tm[None, :]
D_R = -cb**2 / (mb * wb) * np.sin(wb * lag) * (lag > 0)
D_K = -1j * cb**2 / (mb * wb) * np.cos(wb * lag) / np.tanh(hb * wb / (2 * kTb))
x_cl, y_q = (x_plus + x_minus) / 2, x_plus - x_minus
F_kernel = np.exp(-1j / hb * (y_q @ D_R @ x_cl) * dt**2
                  - 1j / (4 * hb) * (y_q @ D_K @ y_q) * dt**2)
# tolerance: second-order time-step error of both sides
assert abs(F_fock - F_kernel) < 2e-4
print("TEST MODELS (dimensionless)")
print(f"influence functional, Fock space: {F_fock:.5f}")
print(f"influence functional, kernels: {F_kernel:.5f}")

# ---- Drude kernels from the spectral density; integration by parts ----
eta, cut, t0 = 0.8, 5.0, 0.3
gam_num = quad(lambda w: 2 / np.pi * eta * cut**2 / (w**2 + cut**2),
               0, np.inf, weight="cos", wvar=t0)[0]
alpha_num = quad(lambda w: 2 / np.pi * eta * w * cut**2 / (w**2 + cut**2),
                 0, np.inf, weight="sin", wvar=t0)[0]
assert abs(gam_num - eta * cut * np.exp(-cut * t0)) < 1e-5
assert abs(alpha_num - eta * cut**2 * np.exp(-cut * t0)) < 1e-5
path = lambda s: np.cos(1.7 * s) + 0.4 * s
speed = lambda s: -1.7 * np.sin(1.7 * s) + 0.4
gam = lambda s: eta * cut * np.exp(-cut * s)
T1 = 2.0
mu = quad(lambda w: 2 / np.pi * eta * cut**2 / (w**2 + cut**2), 0, np.inf)[0]
force_a = quad(lambda s: cut * gam(T1 - s) * path(s), 0, T1)[0] - mu * path(T1)
force_b = (-quad(lambda s: gam(T1 - s) * speed(s), 0, T1)[0]
           - gam(T1) * path(0))
assert abs(force_a - force_b) < 1e-7

# ---- Keeping only the term linear in y: error against full quantum motion ----
x0, sig_x, sig_p = 0.8, 0.4, 0.4
sample_t = np.arange(1, 17) * 0.25
z, wz = np.polynomial.hermite_e.hermegauss(40)
weight = np.outer(wz, wz) / wz.sum()**2
ph, vel = np.meshgrid(x0 + sig_x * z, sig_p * z, indexing="ij")
h = 0.005
classical = []
for k in range(1, 801):
    vel = vel - 0.5 * h * np.sin(ph)
    ph = ph + h * vel
    vel = vel - 0.5 * h * np.sin(ph)
    if k % 50 == 0:
        classical.append(np.sum(weight * np.sin(ph)))
classical = np.array(classical)


def quantum_sine(hbar_test):
    grid = np.linspace(-10, 10, 301)
    dx = grid[1] - grid[0]
    d = np.subtract.outer(np.arange(301), np.arange(301))
    kin = np.where(d == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(d) / np.where(d == 0, 1, d)**2)
    ham = hbar_test**2 / (2 * dx**2) * kin - np.diag(np.cos(grid))
    e, v = np.linalg.eigh(ham)
    mid = np.add.outer(grid, grid) / 2
    dif = np.subtract.outer(grid, grid)
    rho = np.exp(-(mid - x0)**2 / (2 * sig_x**2)
                 - sig_p**2 * dif**2 / (2 * hbar_test**2))
    rho /= np.trace(rho)
    prod = (v.T @ rho @ v) * (v.T @ (np.sin(grid)[:, None] * v))
    out = []
    for t in sample_t:
        phase = np.exp(-1j * e * t / hbar_test)
        out.append((phase @ prod @ phase.conj()).real)
    return np.array(out)


err_big = np.max(np.abs(quantum_sine(0.30) - classical))
err_small = np.max(np.abs(quantum_sine(0.15) - classical))
# a square law gives 4; the margin allows for the next (quartic) order
assert err_small < err_big < 0.1 and 3.0 < err_big / err_small < 5.0
show("cosine well, quantum-classical gap, hbar=0.30", err_big)
show("cosine well, quantum-classical gap, hbar=0.15", err_small)
show("ratio of the two gaps", err_big / err_small, "", 3)

# ---- Device inputs: large-area Nb junction, low critical current density ----
Ic, C, R, Ls, T = 10e-6, 5e-12, 5.0, 2e-12, 4.2
gap = 1.4e-3 * sc.e
hbar, kT = sc.hbar, sc.k * T
flux_rad = hbar / (2 * sc.e)
EJ = Ic * flux_rad
wp = np.sqrt(Ic / (C * flux_rad))
cutoff = R / Ls
g = 1 / (wp * R * C)
L = cutoff / wp
hs = hbar * wp / kT
print("JUNCTION INPUTS (round, rough values)")
show("critical current", Ic * 1e6, "uA")
show("capacitance", C * 1e12, "pF")
show("shunt resistance", R, "ohm")
show("shunt stray inductance", Ls * 1e12, "pH")
show("temperature", T, "K")
show("niobium gap Delta", gap / sc.e * 1e3, "meV")

# ---- Particle plus 800 bath modes, diagonalized without any kernel ----
n_modes = 800
w_j = L * np.tan((np.arange(n_modes) + 0.5) * np.pi / (2 * n_modes))
c_j = w_j * np.sqrt(g * L / n_modes)
stiff = np.diag(np.concatenate(([1 + np.sum(c_j**2 / w_j**2)], w_j**2)))
stiff[0, 1:] = stiff[1:, 0] = -c_j
om2, modes = np.linalg.eigh(stiff)
assert om2.min() > 0
om = np.sqrt(om2)
times = np.linspace(0.5, 10, 20)


def drude_matrix(cut_s):
    return np.array([[0, 1, 0], [-1, 0, 1], [0, -g * cut_s, -cut_s]], float)


A3 = drude_matrix(L)
A2 = np.array([[0, 1], [-1, -g]], float)
lam, vec = np.linalg.eig(A3)
res = vec[0] * np.linalg.inv(vec)[:, 1]
dw = 0.02
wg = (np.arange(150000) + 0.5) * dw
Jg = g * wg * L**2 / (wg**2 + L**2)
hs_cold = 5.0
full = {hs: [], hs_cold: []}
kern = {hs: [], hs_cold: []}
white_var, mean_err, white_relaxed, white_kicked = [], [], [], []
for t in times:
    row_c = (modes[0] * np.cos(om * t)) @ modes.T
    row_s = (modes[0] * np.sin(om * t) / om) @ modes.T
    kicked = row_c[0]
    relaxed = row_c[0] + row_c[1:] @ (c_j / w_j**2)
    prop = expm(A3 * t)
    mean_err += [abs(relaxed - prop[0, 0]),
                 abs(kicked - (prop[0, 0] - g * L * prop[0, 2]))]
    M = expm(A2 * t)
    white_relaxed.append(abs(relaxed - M[0, 0]))
    white_kicked.append(abs(kicked - (M[0, 0] - g * M[0, 1])))
    white_var.append(1 - (M @ M.T)[0, 0])
    resp = sum(r * (np.exp((l + 1j * wg) * t) - 1) / (l + 1j * wg)
               for r, l in zip(res, lam))
    resp2 = np.abs(resp)**2
    for hq in (hs, hs_cold):
        var_q = hq / (2 * w_j) / np.tanh(hq * w_j / 2)
        full[hq].append(np.sum(row_c[1:]**2 * var_q
                               + row_s[1:]**2 * var_q * w_j**2))
        kern[hq].append(np.sum(hq * Jg / np.tanh(hq * wg / 2) * resp2)
                        * dw / np.pi)
white_var = np.array(white_var)
# tolerances: the bath is sampled by finitely many modes
assert max(mean_err) < 2e-3
for hq in (hs, hs_cold):
    a, b = np.array(full[hq]), np.array(kern[hq])
    assert np.max(np.abs(a - b)) < 5e-3 * np.max(b)
noise_gap = np.max(np.abs(np.array(full[hs]) - white_var))
# finite cutoff and finite hbar leave errors of about one per cent here
assert noise_gap < 0.05
assert max(white_relaxed) < 0.04 and max(white_kicked) < 0.04
assert full[hs_cold][-1] > 1.5 * white_var[-1]


def memory_error(cut_s):
    return max(abs(expm(drude_matrix(cut_s) * t)[0, 0] - expm(A2 * t)[0, 0])
               for t in times)


memory_ratio = memory_error(L) / memory_error(2 * L)
assert 1.7 < memory_ratio < 2.3

# ---- Equilibrium variances: Matsubara sums against spectral integrals ----


def matsubara(cut_s):
    nu = 2 * np.pi * np.arange(1, 1000001) / hs
    drag = nu * g * cut_s / (nu + cut_s)
    den = 1 + nu**2 + drag
    return 1 + 2 * np.sum(1 / den), 1 + 2 * np.sum((1 + drag) / den)


def spectral(power):
    def f(w):
        chi = 1 / (1 - w**2 - 1j * w * g * L / (L - 1j * w))
        return hs / np.pi * w**power * chi.imag / np.tanh(hs * w / 2)
    edges = [0, 1, 3, 10, 100, 1000, np.inf]
    return sum(quad(f, a, b, limit=200)[0] for a, b in zip(edges, edges[1:]))


var_flux, var_volt = matsubara(L)
assert abs(var_flux - spectral(0)) < 1e-4
assert abs(var_volt - spectral(2)) < 1e-4
log_step = matsubara(1000 * L)[1] - matsubara(100 * L)[1]
log_law = hs * g / np.pi * np.log(10)
assert abs(log_step / log_law - 1) < 0.03

# ---- Nonlinear Langevin simulation against the Boltzmann average ----
theta = 0.3
rng = np.random.default_rng(7)
ph, vel = np.zeros(4000), np.zeros(4000)
h = 0.01
kick = np.sqrt(2 * g * theta * h)
pot, kin = [], []
for k in range(1, 6001):
    vel += -h * (np.sin(ph) + g * vel) + kick * rng.standard_normal(4000)
    ph += h * vel
    if k > 2000 and k % 100 == 0:
        pot.append(np.mean(1 - np.cos(ph)))
        kin.append(np.mean(vel**2))


def boltzmann(func, th):
    wgt = lambda p: np.exp((np.cos(p) - 1) / th)
    top = quad(lambda p: func(p) * wgt(p), -np.pi, np.pi, points=[0])[0]
    return top / quad(wgt, -np.pi, np.pi, points=[0])[0]


pot_exact = boltzmann(lambda p: 1 - np.cos(p), theta)
# tolerance: sampling error near one per cent plus time-step bias
assert abs(np.mean(pot) / pot_exact - 1) < 0.03
assert abs(np.mean(kin) / theta - 1) < 0.03

# ---- Junction results and the size of what is neglected ----
th_dev = kT / EJ
phase2 = boltzmann(lambda p: p**2, th_dev)
y_rad = hbar / np.sqrt(C * kT) / flux_rad
w_barrier = np.sqrt(wp**2 + 1 / (2 * R * C)**2) - 1 / (2 * R * C)
Rn = np.pi * gap / (2 * sc.e * Ic) * np.tanh(gap / (2 * kT))
print("JUNCTION RESULTS")
show("plasma frequency", wp / (2 * np.pi) / 1e9, "GHz")
show("damping rate 1/(RC)", 1e-9 / (R * C), "1/ns")
show("quality factor", 1 / g)
show("cutoff R/L_s over plasma angular frequency", L)
show("hbar*plasma frequency/kT", hs)
show("hbar*cutoff/kT", hs * L)
show("current noise, one-sided", np.sqrt(4 * kT / R) * 1e12, "pA/sqrt(Hz)")
show("noise power at plasma frequency, quantum/classical",
     hs / 2 / np.tanh(hs / 2), "", 6)
show("rms phase, harmonic well", np.sqrt(th_dev), "rad")
show("rms voltage, classical", np.sqrt(kT / C) * 1e6, "uV")
print("FULL BATH AGAINST LANGEVIN (scaled units)")
show("largest error of memory equation, mean path", max(mean_err), "", 2)
show("white limit, mean path gap, relaxed bath", max(white_relaxed), "", 3)
show("white limit, mean path gap, slip kick", max(white_kicked), "", 3)
show("gap ratio when cutoff doubles", memory_ratio, "", 3)
show("white limit, largest flux variance gap at sampled times", noise_gap, "", 3)
show("cold case temperature", hbar * wp / (hs_cold * sc.k), "K", 3)
show("cold flux variance, full bath", full[hs_cold][-1], "kT/K", 4)
show("cold flux variance, noise kernel", kern[hs_cold][-1], "kT/K", 4)
show("flux variance, classical white noise", white_var[-1], "kT/K", 4)
print("NONLINEAR LANGEVIN TEST, kT/E_J = 0.3")
show("mean of 1-cos(phase), simulation", np.mean(pot), "", 4)
show("mean of 1-cos(phase), Boltzmann", pot_exact, "", 4)
print("NEGLECTED EFFECTS IN THE JUNCTION")
show("flux variance, quantum/classical", var_flux, "", 6)
show("voltage variance, quantum/classical", var_volt, "", 6)
show("voltage ratio rise per cutoff decade, sum", log_step, "", 4)
show("voltage ratio rise per cutoff decade, log law", log_law, "", 4)
show("capacitance shift L_s/(R^2 C)", Ls / (R**2 * C), "", 3)
show("phase variance, cosine/harmonic well", phase2 / th_dev, "", 5)
show("thermal path difference y", y_rad, "rad", 3)
show("relative cubic term y^2/24", y_rad**2 / 24, "", 2)
show("barrier 2E_J/kT", 2 * EJ / kT, "", 4)
show("tunnelling crossover temperature",
     hbar * w_barrier / (2 * np.pi * sc.k), "K", 3)
show("normal resistance estimate", Rn, "ohm", 3)
show("(R/R_n)*exp(-Delta/kT), far below the quasiparticle leakage",
     R / Rn * np.exp(-gap / kT), "", 2)
show("pair-breaking frequency", 2 * gap / sc.h / 1e9, "GHz", 3)
print("no test failed")
```

It prints:

```
TEST MODELS (dimensionless)
influence functional, Fock space: 0.54387-0.37364j
influence functional, kernels: 0.54386-0.37365j
cosine well, quantum-classical gap, hbar=0.30: 0.0045075
cosine well, quantum-classical gap, hbar=0.15: 0.0011367
ratio of the two gaps: 3.97
JUNCTION INPUTS (round, rough values)
critical current: 10 uA
capacitance: 5 pF
shunt resistance: 5 ohm
shunt stray inductance: 2 pH
temperature: 4.2 K
niobium gap Delta: 1.4 meV
JUNCTION RESULTS
plasma frequency: 12.407 GHz
damping rate 1/(RC): 40 1/ns
quality factor: 1.9489
cutoff R/L_s over plasma angular frequency: 32.07
hbar*plasma frequency/kT: 0.14177
hbar*cutoff/kT: 4.5466
current noise, one-sided: 6.811 pA/sqrt(Hz)
noise power at plasma frequency, quantum/classical: 1.00167
rms phase, harmonic well: 0.13274 rad
rms voltage, classical: 3.4055 uV
FULL BATH AGAINST LANGEVIN (scaled units)
largest error of memory equation, mean path: 2e-05
white limit, mean path gap, relaxed bath: 0.0114
white limit, mean path gap, slip kick: 0.0115
gap ratio when cutoff doubles: 2
white limit, largest flux variance gap at sampled times: 0.00974
cold case temperature: 0.119 K
cold flux variance, full bath: 2.3 kT/K
cold flux variance, noise kernel: 2.3 kT/K
flux variance, classical white noise: 0.9933 kT/K
NONLINEAR LANGEVIN TEST, kT/E_J = 0.3
mean of 1-cos(phase), simulation: 0.169
mean of 1-cos(phase), Boltzmann: 0.1681
NEGLECTED EFFECTS IN THE JUNCTION
flux variance, quantum/classical: 1.00167
voltage variance, quantum/classical: 1.02023
voltage ratio rise per cutoff decade, sum: 0.05313
voltage ratio rise per cutoff decade, log law: 0.05332
capacitance shift L_s/(R^2 C): 0.016
phase variance, cosine/harmonic well: 1.009
thermal path difference y: 0.0188 rad
relative cubic term y^2/24: 1.5e-05
barrier 2E_J/kT: 113.5
tunnelling crossover temperature: 0.0735 K
normal resistance estimate: 211 ohm
(R/R_n)*exp(-Delta/kT), far below the quasiparticle leakage: 0.0005
pair-breaking frequency: 677 GHz
no test failed
```
